# When Poisson Updates Lag Behind Vacancy Events in Kinetic Monte Carlo: a numerical check

```python
"""Kinetic Monte Carlo of charged vacancies coupled to a lattice Poisson solver.

Result under test: if the potential is solved only every M events, a rate is
wrong by exp[q^2 d.G.(n-s)/(2 kB T)], and the mean forming time is shifted by
the expected time integral of sum_d (k_s-k)[u(n+d)-u(n)].
n: current occupancy; s: occupancy at last solve; d: change made by an event;
G: inverse lattice Poisson matrix (V/C); q: vacancy charge; k_s, k: stale and
correct rates; u: mean forming time with a solve at every event.
Forming means a nearest-neighbour vacancy path from anode to cathode layer.
Energies are in joules internally; eta scales G in the weak-coupling test.
"""
import numpy as np
from scipy.constants import e, epsilon_0, k as k_boltzmann
from scipy.sparse import csc_matrix, csr_matrix
from scipy.sparse.linalg import splu

spacing, eps_r, voltage, temperature = 0.5e-9, 25.0, 1.0, 600.0
q, attempt = e, 1.0e13
formation, hop_barrier, exchange_barrier = 0.1*e, 0.7*e, 0.8*e
kT = k_boltzmann*temperature
bond = epsilon_0*eps_r*spacing          # capacitance of one lattice bond
width, layers = 8, 4

# Lattice Poisson problem, periodic laterally, metal above and below.
one = np.eye(width)
ring = 2*one - np.roll(one, 1, axis=0) - np.roll(one, -1, axis=0)
line = 2*np.eye(layers) - np.eye(layers, k=1) - np.eye(layers, k=-1)
laplace = (np.kron(np.kron(ring, one), np.eye(layers))
           + np.kron(np.kron(one, ring), np.eye(layers))
           + np.kron(np.eye(width**2), line))
solver = splu(csc_matrix(laplace))
electrode = np.where(np.arange(width**2*layers) % layers == 0,
                     bond*voltage, 0.0)
site_col = np.arange(8) % 2
site_layer = np.arange(8)//2
nodes = site_col*width*layers + site_layer
G_full = np.linalg.inv(laplace)/bond
G = G_full[np.ix_(nodes, nodes)]
phi_ext = (G_full @ electrode)[nodes]
assert np.allclose(phi_ext, voltage*(1-(site_layer+1)/(layers+1)), atol=1e-11)

# Independent Green function from the lattice eigenfunctions.
kk = 2*np.pi*np.arange(width)/width
pz = np.pi*np.arange(1, layers+1)/(layers+1)
KX, KY, PZ = np.meshgrid(kk, kk, pz, indexing="ij")
eigenvalue = 6 - 2*np.cos(KX) - 2*np.cos(KY) - 2*np.cos(PZ)
G_modes = np.array([[np.sum(np.cos(KX*(site_col[i]-site_col[j]))
                    * np.sin(PZ*(site_layer[i]+1))
                    * np.sin(PZ*(site_layer[j]+1))/eigenvalue)
                    for j in range(8)] for i in range(8)])
G_modes *= 2/((layers+1)*width**2*bond)
assert np.allclose(G, G_modes, rtol=1e-10, atol=0)

# All configurations and all elementary events.
n_states = 256
powers = 2**np.arange(8)
occ = (np.arange(n_states)[:, None]//powers) % 2
distance = (abs(site_col[:, None]-site_col)
            + abs(site_layer[:, None]-site_layer))
adjacent = (distance == 1).astype(int)
changes, barriers, kinds = [], [], []
for i in range(8):
    for j in range(8):
        if adjacent[i, j]:
            d = np.zeros(8, int)
            d[i], d[j] = -1, 1
            changes.append(d)
            barriers.append(hop_barrier)
            kinds.append("hop")
for j in (0, 1):
    for sign, name in ((1, "generation"), (-1, "annihilation")):
        d = np.zeros(8, int)
        d[j] = sign
        changes.append(d)
        barriers.append(exchange_barrier)
        kinds.append(name)
D, barrier, kinds = np.array(changes), np.array(barriers), np.array(kinds)
after = occ[:, None, :] + D[None, :, :]
allowed = ((after >= 0) & (after <= 1)).all(axis=2)
shift = D @ powers
reached = occ*(site_layer == 0)
for _ in range(8):
    reached = occ*((reached + reached @ adjacent) > 0)
bridged = reached[:, site_layer == layers-1].any(axis=1)
src_all, mov_all = np.nonzero(allowed)
dst_all = src_all + shift[mov_all]
live = ~bridged
keep = live[src_all]
all_events = (src_all, dst_all, mov_all)
forming_events = (src_all[keep], dst_all[keep], mov_all[keep])
site_energy = formation - q*voltage


def event_energy(green):
    """Energy change [event, configuration used for the potential]."""
    potential = phi_ext + q*occ @ green
    self_term = 0.5*q*q*np.einsum("mi,ij,mj->m", D, green, D)
    return D @ (site_energy + q*potential).T + self_term[:, None]


def rate_table(green):
    return attempt*np.exp(-(barrier[:, None]+event_energy(green)/2)/kT)


def passage_times(rates):
    """Mean forming time from each state for given transition rates."""
    src, dst, _ = forming_events
    L = np.zeros((n_states, n_states))
    np.add.at(L, (src, dst), rates)
    np.add.at(L, (src, src), -rates)
    u = np.zeros(n_states)
    u[live] = np.linalg.solve(L[np.ix_(live, live)], -np.ones(live.sum()))
    return u


def run_cycle(table, events, M, fix_return=False):
    """Propagate M events for every frozen configuration (columns)."""
    src, dst, mov = events
    R = table[mov]
    if fix_return:
        back = dst[:, None] == np.arange(n_states)
        R = np.where(back, table[mov, src][:, None], R)
    index, ones = np.arange(len(src)), np.ones(len(src))
    gather = csr_matrix((ones, (src, index)), shape=(n_states, len(src)))
    scatter = csr_matrix((ones, (dst, index)), shape=(n_states, len(src)))
    total = gather @ R
    hold = np.divide(1.0, total, out=np.zeros_like(total), where=total > 0)
    probability = R*hold[src]
    p = np.eye(n_states)
    dwell, steps = np.zeros_like(p), np.zeros(n_states)
    for _ in range(M):
        dwell += p*hold
        steps += (p*(total > 0)).sum(axis=0)
        p = scatter @ (p[src]*probability)
    return p, dwell, steps, R


def lagged_forming(table, M, fix_return=False):
    end, dwell, steps, R = run_cycle(table, forming_events, M, fix_return)
    start = np.zeros(live.sum())
    start[0] = 1.0
    starts = np.zeros(n_states)
    starts[live] = np.linalg.solve(np.eye(live.sum())
                                   - end[np.ix_(live, live)], start)
    weights = dwell*starts
    return weights.sum(), steps @ starts, weights, R


def stationary(table, M):
    end, dwell, _, _ = run_cycle(table, all_events, M)
    A = end - np.eye(n_states)
    A[-1] = 1.0
    rhs = np.zeros(n_states)
    rhs[-1] = 1.0
    weights = (dwell*np.linalg.solve(A, rhs)).sum(axis=1)
    return weights/weights.sum()


# Free energy from actual bond fields and battery work.
sources = np.repeat(electrode[:, None], n_states, axis=1)
sources[nodes] += q*occ.T
phi = solver.solve(sources/bond).reshape(width, width, layers, n_states)
squares = sum(((phi-np.roll(phi, 1, axis=ax))**2).sum(axis=(0, 1, 2))
              for ax in (0, 1))
squares += (np.diff(phi, axis=2)**2).sum(axis=(0, 1, 2))
squares += ((voltage-phi[:, :, 0])**2 + phi[:, :, -1]**2).sum(axis=(0, 1))
anode_charge = bond*(voltage-phi[:, :, 0]).sum(axis=(0, 1))
number = occ.sum(axis=1)
free = (bond*squares/2 - voltage*(anode_charge+q*number) + formation*number)
free -= free[0]
energy = (occ @ (site_energy+q*phi_ext)
          + 0.5*q*q*np.einsum("si,ij,sj->s", occ, G, occ))
assert np.allclose(free/e, energy/e, atol=1e-9)
dU = event_energy(G)
assert np.allclose(dU[mov_all, src_all]/e,
                   (free[dst_all]-free[src_all])/e, atol=1e-9)
lowest_barrier = (barrier[:, None]+dU/2).min()
assert lowest_barrier > 0

table = rate_table(G)
boltzmann = np.exp(-(free-free.min())/kT)
boltzmann /= boltzmann.sum()
assert np.allclose(stationary(table, 1), boltzmann, rtol=1e-6, atol=1e-10)

# Stale-rate error, tested for every allowed event and frozen configuration.
field_change = occ @ G @ D.T
log_error = q*q/(2*kT)*(field_change[src_all, mov_all][:, None]
                        - field_change[:, mov_all].T)
measured = np.log(table[mov_all]/table[mov_all, src_all][:, None])
assert np.allclose(measured, log_error, atol=1e-9)
return_factor = np.exp(-q*q*np.einsum("mi,ij,mj->m", D, G, D)/(2*kT))
assert np.allclose(table[mov_all, dst_all]/table[mov_all, src_all],
                   return_factor[mov_all], rtol=1e-9)
assert return_factor.max() < 1

# Updating by stored Green-function columns must equal a fresh solve.
rng = np.random.default_rng(20)
code, phi_fast, column_error = 0, phi_ext.copy(), 0.0
for _ in range(300):
    move = rng.choice(np.flatnonzero(allowed[code]))
    code += shift[move]
    phi_fast += q*G @ D[move]
    source = electrode.copy()
    source[nodes] += q*occ[code]
    phi_new = solver.solve(source/bond)[nodes]
    column_error = max(column_error, abs(phi_fast-phi_new).max())
assert column_error < 1e-10

# Bias and its exact decomposition.
src, dst, mov = forming_events
true_rates = table[mov, src]
u = passage_times(true_rates)
results, splits = {}, {}
for M in (1, 2, 3, 5, 10, 20, 50, 100):
    tau, events, weights, R = lagged_forming(table, M)
    terms = (weights[src]*(R-true_rates[:, None])
             * (u[dst]-u[src])[:, None]).sum(axis=1)
    assert np.isclose(tau-u[0], terms.sum(), rtol=1e-7, atol=1e-8*u[0])
    results[M] = (tau, events)
    splits[M] = [terms[kinds[mov] == name].sum()
                 for name in ("hop", "generation", "annihilation")]
assert np.isclose(results[1][0], u[0], rtol=1e-8)
never = passage_times(table[mov, 0])[0]
corrected = {M: lagged_forming(table, M, True)[0] for M in (2, 5)}

# First-order bias for weak interaction, against a numerical derivative.
table0 = rate_table(0*G)
u0 = passage_times(table0[mov, src])
linear_error = q*q/(2*kT)*(field_change[src, mov][:, None]
                           - field_change[:, mov].T)
slopes = {}
for M in (2, 5, 20):
    _, _, W0, R0 = lagged_forming(table0, M)
    slope = (W0[src]*R0*linear_error*(u0[dst]-u0[src])[:, None]).sum()
    h, shifted = 2e-4, []
    for eta in (h, -h):
        scaled = rate_table(eta*G)
        shifted.append(lagged_forming(scaled, M)[0]
                       - passage_times(scaled[mov, src])[0])
    derivative = (shifted[0]-shifted[1])/(2*h)
    assert np.isclose(slope, derivative, rtol=1e-3, atol=1e-5*u0[0])
    slopes[M] = slope/u0[0]
weak = rate_table(0.05*G)
weak_fresh = passage_times(weak[mov, src])[0]
weak_bias = lagged_forming(weak, 5)[0]/weak_fresh - 1


def sample_forming(M, trajectories, random):
    """Event-by-event simulation with a sparse Poisson solve every M events."""
    self_term = 0.5*q*q*np.einsum("mi,ij,mj->m", D, G, D)
    times = np.zeros(trajectories)
    for run in range(trajectories):
        state, count = 0, 0
        while not bridged[state]:
            if count % M == 0:
                charge = electrode.copy()
                charge[nodes] += q*occ[state]
                local = solver.solve(charge/bond)[nodes]
                change = D @ (site_energy+q*local) + self_term
                rates = attempt*np.exp(-(barrier+change/2)/kT)
            cumulative = np.cumsum(rates*allowed[state])
            times[run] += random.exponential()/cumulative[-1]
            pick = random.random()*cumulative[-1]
            state += shift[np.searchsorted(cumulative, pick, side="right")]
            count += 1
    return times.mean(), times.std(ddof=1)/np.sqrt(trajectories)


samples = {}
for M in (1, 5):
    trajectories = int(np.clip(60000/results[M][1], 40, 3000))
    mean, error = sample_forming(M, trajectories, rng)
    assert abs(mean-results[M][0]) < 4*error
    samples[M] = (trajectories, mean, error)

print(f"spacing {spacing*1e9:.2f} nm; relative permittivity {eps_r:.0f}")
print(f"voltage {voltage:.2f} V; temperature {temperature:.0f} K")
print(f"vacancy charge {q/e:.0f} e; attempt rate {attempt:.1e} 1/s")
print(f"bare formation energy {formation/e:.2f} eV")
print(f"hop barrier {hop_barrier/e:.2f} eV; "
      f"exchange barrier {exchange_barrier/e:.2f} eV")
print(f"thermal energy {kT/e:.5f} eV")
print(f"configurations {n_states}; bridged {bridged.sum()}")
print(f"self-potential, anode layer q*G00 {q*G[0, 0]:.5f} V")
print(f"potential one layer away q*G02 {q*G[0, 2]:.5f} V")
print(f"lowest barrier for any frozen field {lowest_barrier/e:.4f} eV")
vertical = np.flatnonzero((D[:, 0] == -1) & (D[:, 2] == 1))[0]
removal = np.flatnonzero((kinds == "annihilation") & (D[:, 0] == -1))[0]
print(f"first generation energy change {free[1]/e:.5f} eV")
print(f"return factor, hop between layers 1 and 2 "
      f"{return_factor[vertical]:.5f}")
print(f"return factor, annihilation in layer 1 {return_factor[removal]:.5f}")
print(f"largest error of column update {column_error:.1e} V")
for M, (tau, events) in results.items():
    print(f"M={M}: forming time {tau*1e6:.5g} us; "
          f"bias {100*(tau/u[0]-1):.3f} %; mean events {events:.2f}")
print(f"field never updated: forming time {never*1e6:.5g} us; "
      f"bias {100*(never/u[0]-1):.3f} %")
for M in (2, 5):
    parts = [100*value/u[0] for value in splits[M]]
    print(f"M={M} bias parts: hop {parts[0]:.3f} %, generation "
          f"{parts[1]:.3f} %, annihilation {parts[2]:.3f} %")
    print(f"M={M}, only returns to s corrected: forming time {corrected[M]*1e6:.5g} us; "
          f"bias {100*(corrected[M]/u[0]-1):.3f} %")
print(f"Boltzmann mean vacancy number {boltzmann @ number:.5f}")
for M in (2, 5, 20):
    print(f"M={M}: long-time mean vacancy number "
          f"{stationary(table, M) @ number:.5f}")
print(f"forming time without interaction {u0[0]*1e6:.5g} us")
for M, slope in slopes.items():
    print(f"M={M}: relative bias slope at eta=0 {slope:.5f}")
print(f"M=5, eta=0.05: bias {100*weak_bias:.4f} %; "
      f"first-order value {100*0.05*slopes[5]*u0[0]/weak_fresh:.4f} %")
for M, (count, mean, error) in samples.items():
    print(f"sampled M={M}: {count} runs; forming time {mean*1e6:.5g} us; "
          f"standard error {error*1e6:.2g} us")
print("every check passed")
```

Printed output:

```
spacing 0.50 nm; relative permittivity 25
voltage 1.00 V; temperature 600 K
vacancy charge 1 e; attempt rate 1.0e+13 1/s
bare formation energy 0.10 eV
hop barrier 0.70 eV; exchange barrier 0.80 eV
thermal energy 0.05170 eV
configurations 256; bridged 41
self-potential, anode layer q*G00 0.30321 V
potential one layer away q*G02 0.08321 V
lowest barrier for any frozen field 0.5045 eV
first generation energy change 0.05161 eV
return factor, hop between layers 1 and 2 0.01066
return factor, annihilation in layer 1 0.05328
largest error of column update 2.9e-15 V
M=1: forming time 6.9542 us; bias -0.000 %; mean events 196.20
M=2: forming time 6.8294 us; bias -1.795 %; mean events 103.77
M=3: forming time 7.5971 us; bias 9.245 %; mean events 62.35
M=5: forming time 9.8896 us; bias 42.210 %; mean events 50.53
M=10: forming time 10.685 us; bias 53.641 %; mean events 42.25
M=20: forming time 8.0206 us; bias 15.335 %; mean events 34.47
M=50: forming time 2.9457 us; bias -57.641 %; mean events 22.41
M=100: forming time 2.9457 us; bias -57.642 %; mean events 22.41
field never updated: forming time 2.9457 us; bias -57.642 %
M=2 bias parts: hop 11.146 %, generation 8.691 %, annihilation -21.632 %
M=2, only returns to s corrected: forming time 7.3689 us; bias 5.963 %
M=5 bias parts: hop 165.615 %, generation 46.633 %, annihilation -170.039 %
M=5, only returns to s corrected: forming time 10.106 us; bias 45.322 %
Boltzmann mean vacancy number 4.27645
M=2: long-time mean vacancy number 4.38953
M=5: long-time mean vacancy number 4.44931
M=20: long-time mean vacancy number 4.32033
forming time without interaction 0.64816 us
M=2: relative bias slope at eta=0 0.16407
M=5: relative bias slope at eta=0 0.21993
M=20: relative bias slope at eta=0 -0.18064
M=5, eta=0.05: bias 1.1295 %; first-order value 0.9934 %
sampled M=1: 305 runs; forming time 6.7466 us; standard error 0.24 us
sampled M=5: 1187 runs; forming time 10.259 us; standard error 0.26 us
every check passed
```
